# When intrinsic carriers overtake light doping in 4H-SiC

## A case that can be solved at sight

Take a semiconductor in which thermal excitation produces the carrier density

$$n_i = C\,e^{-E/2kT},$$

with an energy $E$ and a prefactor $C$ that do not depend on temperature. At what temperature does $n_i$ reach a prescribed value $n_*$? Dividing by $C$, taking the logarithm and solving for $T$ gives

$$-\frac{E}{2kT}=\ln\frac{n_*}{C}\quad\Longrightarrow\quad T=\frac{E}{2k\ln(C/n_*)}.$$

The temperature is proportional to the energy but depends on the densities through a logarithm. When $C/n_*$ is large, an error of a factor of two in $C$ adds or subtracts 0.69 in a logarithm that is itself much larger. A useful temperature can therefore be had from a rough density of states.

In a real crystal both $C$ and the gap vary with temperature. For a gap that falls linearly, the simple formula survives as the leading term of an expansion in the inverse of a large logarithm, and the variation of $C$ supplies the first correction.

## The question for 4H-SiC

Let a layer of 4H-SiC contain $N=10^{15}\ \mathrm{cm^{-3}}$ donors, all ionised. The doping controls its electron density as long as thermally created pairs are few compared with $N$. The natural marker is the temperature $T_*$ at which the intrinsic density equals $n_*=N=10^{15}\ \mathrm{cm^{-3}}$. The claim to be examined is that the doping still sets the majority density at 1000 K.

This is a statement about carrier densities in a neutral layer and not a device rating. Reverse-biased junctions leak because pairs are generated in them; that current also grows with $n_i$ and depends on carrier lifetimes. Contacts, oxides and packaging have limits of their own.

Energies are in eV, temperatures in K and densities in $\mathrm{cm^{-3}}$. The material inputs are rough:

- three equivalent conduction valleys, with principal masses 0.6, 0.3 and 0.3 in units of the electron mass $m_e$;
- one effective hole mass of $1\,m_e$, a rough stand-in for several valence bands, which together may offer more states at high temperature;
- a gap $E_g(T)=E_{300}-b\,(T-300\ \mathrm K)$, with $E_{300}=3.2$ eV and $b=4\times10^{-4}$ eV/K.

## The intrinsic density

Near the bottom $E_c$ of one valley the energy is

$$E(\mathbf k)=E_c+\sum_{j=1}^{3}\frac{\hbar^2k_j^2}{2m_j},$$

with $\mathbf k$ measured from the minimum. There are $2/(2\pi)^3$ states per unit volume of the crystal and of $\mathbf k$-space, the 2 counting spin. If the chemical potential $\mu$ lies many $kT$ below $E_c$, the Fermi occupation reduces to $e^{-(E-\mu)/kT}$. With $M$ valleys,

$$n=\frac{2M}{(2\pi)^3}\,e^{-(E_c-\mu)/kT}\prod_{j=1}^{3}\int_{-\infty}^{\infty}e^{-\hbar^2k_j^2/2m_jkT}\,dk_j .$$

Each Gaussian integral equals $\sqrt{2\pi m_jkT}/\hbar$. The product is $(2\pi kT)^{3/2}\sqrt{m_1m_2m_3}/\hbar^3$, and division by $(2\pi)^3$ leaves

$$n=N_c\,e^{-(E_c-\mu)/kT},\qquad N_c=2M\left(\frac{m_dkT}{2\pi\hbar^2}\right)^{3/2},\qquad m_d=(m_1m_2m_3)^{1/3}.$$

For holes the same count gives $p=N_v\,e^{-(\mu-E_v)/kT}$, with a single band maximum at $E_v$ and the hole mass in place of $m_d$.

Multiplying the two densities removes $\mu$:

$$np=N_cN_v\,e^{-(E_c-E_v)/kT}=N_cN_v\,e^{-E_g/kT}.$$

In undoped material neutrality requires $n=p=n_i$, so

$$n_i=N_{\rm eff}\,e^{-E_g/2kT},\qquad N_{\rm eff}=\sqrt{N_cN_v}\propto T^{3/2}.$$

The factor 2 in the exponent comes from this square root: one gap energy pays for two carriers.

The Boltzmann form is itself a leading term. With $z=e^{-(E_c-\mu)/kT}$ and $x=(E-E_c)/kT$, the Fermi occupation is

$$\frac{1}{z^{-1}e^{x}+1}=z\,e^{-x}-z^2e^{-2x}+\dots$$

The second term is a Gaussian in which $T$ is replaced by $T/2$, so its integral is smaller by $2^{3/2}$, and

$$n=N_c\left(z-\frac{z^2}{2^{3/2}}+\dots\right).$$

The relative correction is $-z/2^{3/2}$ with $z\approx n/N_c$. For $n=10^{15}\ \mathrm{cm^{-3}}$ and $N_c$ of order $10^{20}\ \mathrm{cm^{-3}}$ it is a few parts per million, and it is dropped.

## What a linear gap does

Write the gap as $E_g=E_0-bT$, where

$$E_0=E_{300}+b\cdot300\ \mathrm K=3.2+0.12=3.32\ \mathrm{eV}.$$

This is the straight line extended back to $T=0$. It is not the true gap at low temperature, where the linear law is not assumed. In the exponent,

$$-\frac{E_0-bT}{2kT}=-\frac{E_0}{2kT}+\frac{b}{2k},$$

so that

$$n_i=N_{\rm eff}(T)\,e^{b/2k}\,e^{-E_0/2kT}.$$

The narrowing has become a constant factor. With $k=8.617\times10^{-5}$ eV/K, $b/2k=2.32$ and the factor is $e^{2.32}\approx10$. If $N_{\rm eff}$ were constant, this would be the opening case, with $E=E_0$ and $C=N_{\rm eff}\,e^{b/2k}$.

## Leading order

Choose the reference temperature $T_0=1000$ K, where the claim is made, and define

$$\Theta=\frac{E_0}{2k}=19264\ \mathrm K,\qquad L(T)=\ln\frac{N_{\rm eff}(T)}{n_*}+\frac{b}{2k}.$$

Setting $n_i=n_*$ and taking logarithms gives $L(T)=\Theta/T$, or

$$T=\frac{\Theta}{L(T)}.$$

At 1000 K the hole mass of $1\,m_e$ gives $N_v=1.527\times10^{20}\ \mathrm{cm^{-3}}$. The conduction band differs by the number of valleys and by the masses:

$$N_c=3\sqrt{0.6\times0.3\times0.3}\;N_v=0.697\,N_v=1.065\times10^{20}\ \mathrm{cm^{-3}}.$$

The geometric mean is $N_{\rm eff}(T_0)=1.275\times10^{20}\ \mathrm{cm^{-3}}$. Hence

$$L_0=L(T_0)=\ln(1.275\times10^{5})+2.321=11.756+2.321=14.077.$$

Freezing the prefactor at its 1000 K value gives the leading estimate

$$T_1=\frac{\Theta}{L_0}=\frac{19264}{14.077}\ \mathrm K=1368\ \mathrm K.$$

Single kelvins are kept here and below to follow the mathematics. The band parameters do not justify them.

## The first correction

Because $N_{\rm eff}\propto T^{3/2}$,

$$L(T)=L_0+\frac32\ln\frac{T}{T_0}.$$

The equation to be solved is therefore

$$T\left[L_0+\frac32\ln\frac T{T_0}\right]=\Theta=T_1L_0 .$$

Divide by $T_1L_0$ and introduce

$$y=\frac{T}{T_1},\qquad \varepsilon=\frac{3}{2L_0},\qquad \ell=\ln\frac{T_1}{T_0}.$$

Since $\ln(T/T_0)=\ell+\ln y$, this becomes

$$y\,[1+\varepsilon(\ell+\ln y)]=1 .$$

For small $\varepsilon$ at fixed $\ell$, put $y=1+a\varepsilon+c\,\varepsilon^2+\dots$, so that $\ln y=a\varepsilon+\dots$ The left side is then

$$1+\varepsilon(a+\ell)+\varepsilon^2(c+a\ell+a)+\dots$$

Each power of $\varepsilon$ must vanish separately. The first gives $a=-\ell$, the second $c=-a(\ell+1)=\ell^2+\ell$. Therefore

$$T_*=T_1\left[1-\varepsilon\ell+\varepsilon^2(\ell^2+\ell)+\dots\right].$$

The first correction is negative when $T_1>T_0$: the bands offer more states at the crossing than at the reference temperature, so the target is reached sooner.

Here $\varepsilon=1.5/14.077=0.1066$ and $\ell=\ln1.368=0.3137$, so $\varepsilon\ell=0.0334$. The first correction is $-0.0334\times1368.5\ \mathrm K=-45.7$ K, which brings the estimate from 1368.5 K to 1323 K. The next term is $0.01136\times(0.0984+0.3137)=0.0047$, or $+6$ K, giving 1329 K.

The same equation can be solved by repeated substitution, $T_{j+1}=\Theta/L(T_j)$. Starting from 1000 K, the successive values are

$$1000,\quad 1368.5,\quad 1324.2,\quad 1328.7,\quad 1328.2,\quad 1328.3\ \mathrm K .$$

The speed follows from the derivative of the right-hand side. Since $L'(T)=3/(2T)$,

$$\frac{d}{dT}\frac{\Theta}{L}=-\frac{\Theta}{L^2}\,\frac{3}{2T}=-\frac{3}{2L}\quad\text{at } T=\frac{\Theta}{L}.$$

At the solution $L=14.50$, so each error is about $-0.10$ times the previous one. This is why the values alternate around the limit and gain roughly one digit per round.

Within this model the crossing lies at $T_*=1328$ K (1055 °C). Given the inputs, it should be read as roughly 1300 K. The gap there has narrowed to 2.79 eV.

The expansion also covers the limit $n_*\to0$ of the model equation. Then $L_0\to\infty$ and $T_1\to0$, so $|\ell|$ grows, but only as $\ln L_0$. The product $\varepsilon\ell$ still vanishes, as $(\ln L_0)/L_0$, and the leading term prevails. In the opposite direction, as $n_*$ approaches $N_{\rm eff}$, the logarithm of densities is no longer large and the Boltzmann occupation fails as well.

## A second case: one tenth of the doping

Equality of $n_i$ and $N$ marks the loss of doping control. A cautious limit is $n_i=0.1\,N=10^{14}\ \mathrm{cm^{-3}}$. The logarithm rises by $\ln10=2.303$ to $L_0=16.38$, and the leading estimate is $19264/16.38=1176$ K. This is closer to $T_0$, so $\ell=0.162$ is smaller. With $\varepsilon=1.5/16.38=0.0916$, the first correction is $-0.01485\times1176\ \mathrm K=-17$ K, giving 1159 K. Iteration to convergence gives 1160 K, still above 1000 K.

## What the crossing means in the doped layer

With ionised donors, neutrality reads $n=p+N$, while $np=n_i^2$ continues to hold: its derivation required $\mu$ to lie many $kT$ from both band edges, as it does here, but not that the material be undoped. Substituting $p=n_i^2/n$ and multiplying by $n$,

$$n^2-Nn-n_i^2=0\quad\Longrightarrow\quad n=\frac N2+\sqrt{\frac{N^2}{4}+n_i^2},$$

where the positive root is the physical one. For $n_i\ll N$, expand the square root:

$$n=N\left[1+\left(\frac{n_i}{N}\right)^2-\left(\frac{n_i}{N}\right)^4+\dots\right].$$

The leading term is the doping, and the first correction is quadratic in $n_i/N$. At $n_i=0.1\,N$ the electron density exceeds the doping by about 1%. At the crossing the expansion is useless, and the full root gives

$$\frac nN=\frac{1+\sqrt5}{2}=1.618,\qquad \frac pN=0.618 .$$

The layer then holds 62% more electrons than donors, and holes are no longer a small minority.

At 1000 K the gap is $3.2-0.28=2.92$ eV and $2kT=0.1723$ eV, so

$$n_i=1.275\times10^{20}\,e^{-2.92/0.1723}\ \mathrm{cm^{-3}}\approx5.6\times10^{12}\ \mathrm{cm^{-3}}.$$

The ratio $n_i/N$ is 0.0056, and the excess of electrons over donors is its square, $3\times10^{-5}$ of the doping. In this model the doping fixes the electron density at 1000 K with a wide margin. At this level of precision the assumption of complete ionisation no longer holds in a real layer: donors lying 0.05 to 0.13 eV below the band edge stay neutral to a few parts in $10^5$ at 1000 K, which is as large as the thermal excess and of opposite sign. Both effects are negligible against $N$.

## How far the inputs may be wrong

Differentiating $\ln n_i=\ln N_{\rm eff}+b/2k-\Theta/T$ with respect to $\ln T$ gives

$$\frac{d\ln n_i}{d\ln T}=\frac32+\frac{\Theta}{T}.$$

At the crossing $\Theta/T_*=L=14.5$, so the slope is 16. A change $\delta$ in $\ln n_i$ at fixed temperature shifts the crossing by the fraction $-\delta/16$, to first order. Doubling $N_{\rm eff}$ lowers $T_*$ by $0.69/16$, or about 4%.

Now take a deliberately pessimistic set: $E_{300}=3.1$ eV, $b=6\times10^{-4}$ eV/K, and both densities of states multiplied by 4. At 1328 K, where $2kT=0.229$ eV, the three changes raise $\ln n_i$ by

- $\ln4=1.39$ from the extra states;
- $0.1/0.229=0.44$ from the smaller gap at 300 K;
- $2\times10^{-4}\times1028/0.229=0.90$ from the faster narrowing.

The sum is 2.72, and the first-order shift is $-2.72/16=-17\%$, to about 1100 K. Solving the full equation by iteration gives 1132 K. The linear estimate overshoots because the slope per kelvin, $d\ln n_i/dT=(3/2+\Theta/T)/T$, becomes steeper as $T$ falls, so a smaller shift is enough. With this set $n_i$ at 1000 K is $9.0\times10^{13}\ \mathrm{cm^{-3}}$, and the electron density exceeds the doping by 0.8%. The conclusion stands, with much less room: the cautious limit $n_i=0.1\,N$ is then reached at about 1005 K.

In the other direction, a gap held at 3.2 eV for all temperatures would put the crossing at 1502 K. Neglecting the narrowing thus overstates the limit by about 170 K relative to the base model.

One can also ask what gap would place the crossing at 1000 K itself. Solving $n_*=N_{\rm eff}\,e^{-E/2kT_0}$ for $E$,

$$E=2kT_0\ln\frac{N_{\rm eff}(T_0)}{n_*}=0.1723\times11.756\ \mathrm{eV}=2.03\ \mathrm{eV}.$$

The modelled gap at that temperature is 2.92 eV, larger by 0.89 eV. With the base density of states, the gap would have to be wrong by nearly a third of its value before intrinsic carriers matched the doping at 1000 K.

Higher conduction bands, nonparabolicity and narrowing of the gap by the carriers themselves are absent from the model. Higher bands add states and so lower the crossing; the factor of 4 in the pessimistic set is an allowance for such omissions, not a calculation of them. The result also belongs to its doping level. A more lightly doped layer has a smaller $n_*$, a larger $L_0$, and loses control of its carrier density at a lower temperature. For $N=10^{14}\ \mathrm{cm^{-3}}$ at 1000 K the electron density exceeds the doping by 0.3% with the base inputs but by about 50% with the pessimistic set.
